The Frank–Taur–Wong scale length and barrier lowering in short-channel transistors

**Setting and result**

An oxide of thickness t_ox lies on depleted silicon of thickness t_si. Depth x runs from the gate at x = −t_ox, through the interface at x = 0, to an equipotential plane at x = t_si. The source wall is at y = 0 and the drain wall at y = L. The permittivity ε(x) is ε_ox in the oxide and ε_si in the silicon. The potential ψ is measured from the lower plane, and V_G is the gate voltage less the flat-band voltage, so that ψ = V_G at the gate.

The assumptions are these.

(A1) The lower plane is flat and stays at ψ = 0. It may be a heavily doped ground plane or a depletion edge held at a fixed depth.

(A2) The fixed charge density ρ(x) depends on depth alone, and mobile charge is negligible (subthreshold operation).

(A3) The source wall is at V = V_bi and the drain wall at V = V_bi + V_ds through the whole silicon thickness. Across the oxide, each wall potential runs linearly from V_G to V.

(A4) Both wall potentials are at least as high as the long-channel potential at the same depth, and strictly higher at the interface.

**Theorem.** The slowest lateral disturbance decays as exp(−πy/λ), where λ is the largest root of

ε_si tan(πt_ox/λ) + ε_ox tan(πt_si/λ) = 0.  (1)

For equal thicknesses t, where both tangents diverge, λ = 2t. As L grows at fixed bias, the surface barrier for electrons falls below its long-channel value by eU, with

U → 2√(bc) exp(−πL/(2λ)),  (2)

where b and c are the source and drain amplitudes given in Lemma 2. The exponent is πL divided by 2λ.

**Reduction to Laplace's equation**

Let ψ_long(x) be the potential of an infinitely long channel. It satisfies

(ε ψ_long′)′ = −ρ, ψ_long(−t_ox) = V_G, ψ_long(t_si) = 0.

Write ψ = ψ_long(x) + u(x,y). Subtracting the two Poisson equations removes ρ, so u obeys

∂ₓ(ε ∂ₓu) + ε ∂ᵧ²u = 0,

with u = 0 on the gate and on the lower plane. On the end walls, u is the wall potential less ψ_long. Separating u = φ(x)h(y) gives

(ε φ′)′ = −k²ε φ, h″ = k²h.  (3)

The separation constant is positive: multiplying the first equation by φ and integrating by parts gives ∫εφ′² dx = k²∫εφ² dx, since φ vanishes at both ends. For two modes, multiply each equation by the other mode, subtract and integrate. The boundary terms vanish, leaving (k_m² − k_n²)∫εφ_mφ_n dx = 0. Modes with different k are therefore orthogonal with weight ε. By regular Sturm–Liouville theory they form a complete set, so the wall data can be expanded in them.

**Lemma 1 (the lowest mode).** The smallest k is π/λ, with λ as in the theorem, and its mode has no zero between the plates.

*Proof.* Put α = kt_ox and β = kt_si. The solutions that vanish on the plates are A sin k(x+t_ox) in the oxide and B sin k(t_si−x) in the silicon. At x = 0, continuity of potential and of normal displacement εφ′ requires

A sin α = B sin β,
ε_ox A cos α = −ε_si B cos β.

The minus sign comes from differentiating t_si − x. A nonzero pair A, B exists when the determinant vanishes:

F(k) = ε_si sin α cos β + ε_ox cos α sin β = 0.  (4)

Division by cos α cos β gives (1) when neither cosine is zero.

Let t_< and t_> be the smaller and larger thickness. For 0 < k < π/(2t_>), both angles lie below π/2 and F > 0. If the thicknesses are equal, F first vanishes at k = π/(2t), which gives λ = 2t. If they differ, F is still positive at π/(2t_>). Follow k from there to the smaller of π/t_> and π/(2t_<). If the first is reached first, the larger angle is π and the smaller is below π/2, so F is a negative multiple of the sine of the smaller angle. Otherwise the smaller angle is π/2 and the larger has a negative cosine, so again F < 0. A root therefore lies between. Both tangents increase with k in this interval, so the left side of (1) does too, and the root is unique. Both angles are then below π, so neither sine vanishes inside its layer. ∎

The mode may now be normalised to φ(0) = 1:

φ = sin k(x+t_ox)/sin α in the oxide,
φ = sin k(t_si−x)/sin β in the silicon.

The displacement condition becomes

ε_ox cot α + ε_si cot β = 0.  (5)

**Remark (limits).** The proof gives max(t_>, 2t_<) ≤ λ ≤ 2t_>. In particular, λ cannot be smaller than the physical thickness of either layer, so a thick insulator of high permittivity is not described by its capacitance alone.

For ε_ox = ε_si, equation (4) is sin(α+β) = 0, hence λ = t_ox + t_si. For a thin oxide, put r = ε_si/ε_ox. Then tan β = −r tan α, with β just below π, so

β = π − arctan(r tan α) = π − rα + (r³−r)α³/3 + … .

Adding rα to both sides gives k(t_si+rt_ox) = π + (r³−r)α³/3 + …, and therefore

λ ≈ (t_si + rt_ox)/[1 + (r³−r)α³/(3π)].  (6)

The simple sum t_si + (ε_si/ε_ox)t_ox thus has a relative error of third order in α. Exchanging the layers gives the opposite limit, λ ≈ t_ox + (ε_ox/ε_si)t_si for thin silicon.

**Lemma 2 (the amplitudes).** For a wall at potential V, the coefficient of φ in the wall data is M(V)/N, where

N = ½[ε_ox t_ox/sin²α + ε_si t_si/sin²β],

M(V) = V[ε_si/(k sin β) + ε_ox/(k²t_ox)] − V_G ε_ox/(k²t_ox) − (1/k²)∫ρφ dx.  (7)

The source amplitude is b = M(V_bi)/N and the drain amplitude is c = M(V_bi+V_ds)/N.

*Proof.* By orthogonality the coefficient is ∫εgφ dx / ∫εφ² dx, where g is the wall value of u. For a layer of thickness t and angle θ = kt, with s measured from its plate,

∫₀ᵗ sin²(ks) ds/sin²θ = t/(2sin²θ) − cot θ/(2k).

Weighting by permittivity and adding the layers cancels the cotangents by (5), which leaves N.

For the numerator, first take the full wall potential. In the oxide it is V_G(1−s/t_ox) + Vs/t_ox, with s = x+t_ox. The two integrals needed are

∫₀ᵗ (s/t) sin(ks) ds = −cos θ/k + sin θ/(k²t),
∫₀ᵗ (1−s/t) sin(ks) ds = 1/k − sin θ/(k²t).

The oxide therefore contributes

ε_ox V_G[1/(k sin α) − 1/(k²t_ox)] + ε_ox V[1/(k²t_ox) − cot α/k].

In the silicon the wall potential is V, and the contribution is

ε_si V(1−cos β)/(k sin β) = ε_si V[1/(k sin β) − cot β/k].

The terms in cot α and cot β cancel by (5).

Next subtract the part due to ψ_long. Using (3) and integrating by parts twice,

k²∫εψ_longφ dx = −∫ψ_long(εφ′)′ dx
= V_G ε_ox φ′(−t_ox) + ∫ρφ dx.

Here φ′(−t_ox) = k/sin α. Division by k² gives V_Gε_ox/(k sin α) + (1/k²)∫ρφ dx. The first piece cancels the matching gate term above, and what remains is (7). ∎

Since φ > 0, assumption (A4) makes b and c positive. For undoped silicon the integral over ρ is zero, and relative permittivities may be used throughout, because ε₀ cancels in M/N.

**Lemma 3 (the minimum along the channel).** The contribution of the lowest mode at the interface is

f(y) = [b sinh k(L−y) + c sinh ky]/sinh kL.

If c < b cosh kL and b < c cosh kL, it has an interior minimum

f_min = √(2bc cosh kL − b² − c²)/sinh kL.  (8)

*Proof.* The expression solves h″ = k²h with end values b and c. Put C = cosh kL and S = sinh kL. Expanding sinh k(L−y) gives

f = b cosh ky + q sinh ky, q = (c−bC)/S.

The derivative vanishes when tanh ky = −q/b. The stated inequalities are f′(0) < 0 and f′(L) > 0, so this point lies inside the channel. It is a minimum because f″ = k²f > 0 there. At this point cosh ky = b/√(b²−q²) and sinh ky = −q/√(b²−q²), hence f_min = √(b²−q²). Finally, with S² = C²−1,

b²S² − (c−bC)² = 2bcC − b² − c²,

which gives (8). ∎

**Proof of the theorem.** For large L, both C and S tend to e^(kL)/2. Equation (8) becomes √(bc e^(kL)) · 2e^(−kL) = 2√(bc)e^(−kL/2), and k = π/λ gives (2). The position follows from

e^(2ky) = (1−q/b)/(1+q/b) = (be^(kL) − c)/(c − be^(−kL)) → (b/c)e^(kL),

so that

y_min → L/2 − ln(c/b)/(2k).  (9)

The higher drain potential moves the barrier towards the source. At this position the next mode, with wave number k₂, is smaller than the first by a factor of order exp[−(k₂−k)L/2], which tends to zero. Close to either wall, u stays positive by (A4) and the maximum principle and does not shrink with L, so the lowest value lies in the interior region. An electron has energy −eψ, so a rise U of the potential minimum lowers its barrier by eU. ∎

**Corollary (drain-induced lowering).** At fixed gate voltage, changing the drain amplitude from c_low to c_high adds

ΔU ≈ 2√b(√c_high − √c_low) exp(−πL/(2λ)).  (10)

The amplitude c is linear in V_ds, but its square root is not, so a lowering quoted per volt depends on the voltage interval. At fixed amplitudes, lengthening the channel by one λ multiplies U by e^(−π/2) ≈ 0.21.

**Where the leakage path runs**

Formula (2) describes the surface. For undoped silicon, ψ_long falls linearly from its surface value ψ_s with slope −ψ_s/t_si. The mode has slope −k cot β just below the interface, which is positive when t_si > t_ox, because then β > π/2. The surface remains the easiest path when

ψ_s/t_si > U k|cot β|.  (11)

Since φ″ = −k²φ < 0 in the silicon, the total slope becomes still more negative with depth, so this surface condition suffices within the one-mode description. For t_si > t_ox, if (11) fails, the path moves below the surface, where the lowering is larger than U. For t_si ≤ t_ox the slope of the mode is not positive, and with ψ_s > 0 the path stays at the surface whatever the size of U.

**A double gate obeys another equation**

Equation (1) requires the silicon to touch an equipotential. In a symmetric double-gate film with an oxide on each side, the lowest mode is even about the film centre, so the silicon part is B cos k(x−t_si/2). Matching at x = 0 gives

A sin α = B cos(β/2),
ε_ox A cos α = ε_si B sin(β/2).

Dividing the first by the second gives

tan(πt_ox/λ) tan(πt_si/(2λ)) = ε_ox/ε_si.

Using (1) with the full film thickness would be wrong here.

**Worked example**

Take 1.5 nm of SiO₂ on 20 nm of undoped silicon above a p⁺ ground plane, with L = 50 nm at 300 K. The relative permittivities are 3.9 and 11.7. Let V_bi = 1.08 V, ψ_s = 0.70 V, and compare V_ds = 0.05 V with 0.80 V. Continuity of displacement, ε_ox(V_G−ψ_s)/t_ox = ε_siψ_s/t_si, gives

V_G = mψ_s, m = 1 + 11.7×1.5/(3.9×20) = 1.225,

so V_G = 0.8575 V, held fixed between the two drain voltages.

Solving (4) numerically gives k = 0.1303 nm⁻¹ and

λ = π/k = 24.1 nm.

The thin-oxide sum gives 20 + 3×1.5 = 24.5 nm. The double-gate equation, with the same film and two such oxides, gives 28.4 nm.

With α = 0.1954 and β = 2.6057, and lengths in nm, Lemma 2 gives

N = ½(5.85/0.0377 + 234/0.2607) ≈ 526,
b ≈ (1.08×329.1 − 0.8575×153.2)/526 ≈ 0.426 V.

Replacing 1.08 by 1.13 and 1.88 gives c_low = 0.457 V and c_high = 0.926 V. Here L/λ = 2.07 and exp(−πL/(2λ)) = 0.0385, so

U_low = 2√(0.426×0.457)×0.0385 = 34.0 mV,
U_high = 2√(0.426×0.926)×0.0385 = 48.3 mV.

A finite-volume solution of the two-dimensional Laplace problem, with steps of 0.5 nm (0.25 nm across the oxide), gives 33.3 and 47.4 mV. At high drain voltage, the full one-mode expression (8) gives 48.2 mV. The second mode has k₂ = 0.269 nm⁻¹. Lemma 2 applied to it gives a contribution of −0.8 mV at the barrier, which matches the difference between 48.2 and 47.4 mV. The minimum lies at 22.0 nm by (9) and at 21.8 nm in the two-dimensional solution.

The drain-induced part is 14.4 mV by (10). To restore the barrier the gate must be lowered by roughly mΔU = 17.6 mV. Lowering V_G also raises b and c, by (7). Solving for equal ψ_s + f_min with this included gives 18.1 mV, or

DIBL = 18.1 mV/0.75 V ≈ 24 mV/V.

By (11), the path stays at the surface while U is below about 160 mV. Setting (2) equal to this value at the same bias gives a channel length of about 32 nm (about 30 nm when all modes are summed), so the 50 nm device is on the safe side in this model.

**What a real ground plane changes**

With a doped layer as the ground plane, (A1) holds only approximately, because the layer depletes. Let its acceptor density be N_A = 5×10¹⁸ cm⁻³ and its depletion depth w. The field in the undoped layer is eN_Aw/ε_si. Adding the potential drops across the ground plane, undoped silicon and oxide gives

w²/2 + w(t_si + rt_ox) = ε_siV_G/(eN_A),

hence w = 4.2 nm. Using t_si + w in (1) raises λ to 28.4 nm.

A nonlinear Poisson solution, with holes in Boltzmann equilibrium and mirror walls below the junctions, gives 28.9 nm from the decay of the drain-induced lowering between 80 and 110 nm channels. This is a fit at finite amplitude; linearising about the long-channel solution with holes gives 28.3 nm. At L = 50 nm and the same V_G, that lowering is 25 mV instead of 14 mV. The ideal plane therefore understates the drain effect by nearly a factor of two here, although λ changes by only a fifth. The longer λ accounts for part of this. It raises the exponential factor by about 1.6, but the amplitudes shrink, and an ideal plane moved down to t_si + w gives about 20 mV. The remainder lies outside the fixed-plane model, since the depletion depth responds to the wall potentials. At high drain voltage the surface field at the barrier falls to about 0.14 MV/cm, so the path is still at the surface but with less margin than (11) suggests for the ideal plane.

Quantum confinement also matters. In a triangular well with the long-channel surface field F = ψ_s/t_si = 0.35 MV/cm and a rough mass of 0.92 m_e, the lowest Airy level lies 87 meV above the well bottom. Its mean depth, 2E₀/(3eF), is about 1.6 nm. The mode there is about 1.3 times its surface value, so these electrons feel correspondingly more lowering. The mass 0.92 m_e belongs to the two-fold valleys at a (100) surface, and at 300 K this level holds only about two thirds of the electron density. The four-fold valleys, with depth mass 0.19 m_e, hold about 30 % and lie deeper. With all levels the mean depth is about 2.1 nm and the thermally weighted lowering about 1.4U. In the 50 nm device the lateral mode weakens the surface field at the barrier, so the level there lies closer to the well bottom and the electrons sit slightly deeper than this long-channel estimate.

Mobile charge is negligible at the barrier at this bias. With the source Fermi level at the band edge and a rough density of states of 3×10¹⁹ cm⁻³, the sheet density there is below 10⁷ cm⁻², against 2.3×10¹² cm⁻² for the charge equivalent of the surface field. Tunnelling near the barrier top is also small. With a transport mass of 0.19 m_e and curvature k²U, the inverted-parabola quantum is ħω = 18 meV, and the leading correction (ħω/k_BT)²/24 is about 2 % of the thermal current.

Two fields are high. At the drain edge the oxide field is (1.88−0.8575) V/1.5 nm = 6.8 MV/cm, so gate tunnelling, absent from the model, needs separate treatment. A one-sided junction estimate, √[2eN_A(V_bi+V_ds)/ε_si], gives 1.7 MV/cm between drain and ground plane, where band-to-band leakage is a concern. Heavier doping would bring the lower plane closer to an ideal equipotential, but it would raise this junction field further.

In a uniformly doped bulk transistor, t_si stands for the depletion depth. That depth grows towards the drain, so a single λ is then an approximation. Junctions shallower than t_si likewise violate (A3). They change the amplitudes b and c, while the decay length under the gate is still set by (1) as long as (A1) and (A2) hold there.
